# In-plane and field-like torque in the rectified voltage of tunnel junctions: verification in Python

```python
"""
Rectified voltage of a magnetic tunnel junction under microwave current.

Result under test (zero dc bias, second order in the ac voltage V0):
  Vdc = -V0^2 kappa gamma sin(beta)^2 / (2 Lam)
        * [ (aS + alpha aF) - aF (wz/w) x ] / (1 + x^2)
  x = (w^2 - w0^2)/(w Gam),  Lam = alpha (wy + wz),  Gam = Lam/(1+alpha^2)
  w0^2 = wy wz/(1+alpha^2),  kappa = Pf Pm/(1 + Pf Pm cos(beta))
aS, aF : in-plane and field-like torque, as fields per volt (T/V)
wy, wz : gamma times the stiffness fields in the plane and along the normal
beta   : in-plane angle from the free moment (x axis) to the fixed moment p
Pf, Pm : tunnelling spin polarizations of fixed and free layer
The independent road is direct integration of the nonlinear
Landau-Lifshitz-Gilbert equation and a time average of current x resistance.
"""
import numpy as np
from scipy import constants as const

# ---------- rough typical CoFeB/MgO parameters, SI units ----------
gamma = abs(const.physical_constants["electron gyromag. ratio"][0])
length, width, thick = 150e-9, 70e-9, 2e-9
Ms, alpha = 1.1e6, 0.01
B_app, B_k, B_M = 0.070, 0.010, 1.10
Pf, Pm = 0.60, 0.55
RA = 4e-12                      # ohm m^2, at perpendicular moments
beta = np.radians(60.0)
V_drive, temperature = 0.010, 300.0
ratio_FS = 0.2                  # assumed aF/aS
barrier, eps_r, A_ex = 1.0e-9, 10.0, 15e-12

area = np.pi * length * width / 4
moment = Ms * area * thick
G0 = area / RA
aS = const.hbar * Pf * G0 / (2 * const.e * moment)
aF = ratio_FS * aS
By, Bz = B_app + B_k, B_app + B_k + B_M
wy, wz = gamma * By, gamma * Bz
Lam = alpha * (wy + wz)
Gam = Lam / (1 + alpha**2)
w0 = np.sqrt(wy * wz / (1 + alpha**2))
kappa = Pf * Pm / (1 + Pf * Pm * np.cos(beta))
R0 = 1 / (G0 * (1 + Pf * Pm * np.cos(beta)))


def frequency_at(x):
    """Positive angular frequency with (w^2-w0^2)/(w Gam) = x."""
    return 0.5 * (x * Gam + np.sqrt((x * Gam)**2 + 4 * w0**2))


def vdc_formula(x, V0, a_s, a_f):
    w = frequency_at(x)
    pref = -V0**2 * kappa * gamma * np.sin(beta)**2 / (2 * Lam)
    return pref * ((a_s + alpha * a_f) - a_f * wz / w * x) / (1 + x**2)


# ---------- test: in-plane torque from explicit spin channels ----------
def spinor(angle, sign):
    c, s = np.cos(angle / 2), np.sin(angle / 2)
    return np.array([c, s]) if sign > 0 else np.array([-s, c])


for theta in (0.4, 1.1, 2.3):
    total = spin_fixed = spin_free = 0.0
    for s in (1, -1):
        for t in (1, -1):
            overlap = np.dot(spinor(0.0, s), spinor(theta, t))**2
            g = (1 + s * Pf) * (1 + t * Pm) * overlap / 2
            total += g
            spin_fixed += s * g
            spin_free += t * g
    p2 = np.array([0.0, 1.0])
    m2 = np.array([np.sin(theta), np.cos(theta)])
    lost = spin_fixed * p2 - spin_free * m2
    normal_to_m = p2 - m2 * np.dot(m2, p2)
    normal_to_p = m2 - p2 * np.dot(m2, p2)
    on_free, on_fixed = np.linalg.solve(
        np.column_stack([normal_to_m, normal_to_p]), lost)
    assert abs(total - (1 + Pf * Pm * np.cos(theta))) < 1e-12
    assert abs(on_free - Pf) < 1e-10 and abs(on_fixed + Pm) < 1e-10


# ---------- nonlinear equation of motion, one column per run ----------
def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def resistance(m, p):
    return 1 / (G0 * (1 + Pf * Pm * (m[0]*p[0] + m[1]*p[1] + m[2]*p[2])))


def velocity(m, current, p, a_s, a_f, q_f):
    volt = current * resistance(m, p)
    field = (a_f * volt + q_f * volt**2) * p + a_s * volt * cross(m, p)
    field[0] += B_app + B_k * m[0]
    field[2] -= B_M * m[2]
    push = -gamma * cross(m, field)
    return (push + alpha * cross(m, push)) / (1 + alpha**2)


def simulate(w, V0, p, a_s, a_f, q_f, periods=130, steps=80):
    """Average of current x resistance over the last drive period."""
    I0 = V0 / resistance(np.array([1.0, 0.0, 0.0]), p)
    m = np.zeros((3, w.size))
    m[0] = 1.0
    h = 2 * np.pi / (w * steps)
    args = (p, a_s, a_f, q_f)
    mean = np.zeros(w.size)
    for k in range(periods * steps):
        c0, c1, c2 = np.cos(2*np.pi*(k % steps + np.array([0, .5, 1]))/steps)
        if k >= (periods - 1) * steps:
            mean += I0 * c0 * resistance(m, p) / steps
        k1 = velocity(m, I0 * c0, *args)
        k2 = velocity(m + h / 2 * k1, I0 * c1, *args)
        k3 = velocity(m + h / 2 * k2, I0 * c1, *args)
        k4 = velocity(m + h * k3, I0 * c2, *args)
        m = m + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        m /= np.sqrt(m[0]**2 + m[1]**2 + m[2]**2)
    return mean


# ---------- test: resonance and linewidth from a numerical Jacobian ----------
p_flat = np.array([np.cos(beta), np.sin(beta), 0.0])
jac = np.zeros((2, 2))
for j in (0, 1):
    d = np.zeros(3)
    d[j + 1] = 1e-5
    rest = np.array([1.0, 0.0, 0.0])
    diff = (velocity(rest + d, 0.0, p_flat, 0, 0, 0)
            - velocity(rest - d, 0.0, p_flat, 0, 0, 0)) / 2e-5
    jac[:, j] = diff[1:]
eig = np.linalg.eigvals(jac)
assert abs(abs(eig[0]) / w0 - 1) < 1e-6
assert abs(-2 * eig[0].real / Gam - 1) < 1e-6

# ---------- all driven runs in one batch ----------
xs = np.array([-4, -2, -1, -0.5, 0, 0.5, 1, 2, 4.0])
n = xs.size
V_weak = 0.0005
tilt = np.radians(2.0)
p_tilt = np.array([np.cos(tilt) * np.cos(beta),
                   np.cos(tilt) * np.sin(beta), np.sin(tilt)])
runs = [  # V0, p, in-plane, field-like, quadratic field-like
    (V_weak, p_flat, aS, 0.0, 0.0),
    (V_weak, p_flat, 0.0, aS, 0.0),
    (V_drive, p_flat, aS, aF, 0.0),
    (V_weak, p_tilt, aS, 0.0, 0.0),
    (V_drive, p_flat, 0.0, 0.0, aS / V_drive)]
ws = frequency_at(xs)


def column(i):
    return np.repeat([r[i] for r in runs], n)


p_all = np.repeat(np.array([r[1] for r in runs]).T, n, axis=1)
out = simulate(np.tile(ws, len(runs)), column(0), p_all,
               column(2), column(3), column(4)).reshape(len(runs), n)
sim_S, sim_F, sim_both, sim_tilt, sim_quad = out


def worst(sim, ref):
    return np.max(np.abs(sim - ref)) / np.max(np.abs(ref))


err_S = worst(sim_S, vdc_formula(xs, V_weak, aS, 0.0))
err_F = worst(sim_F, vdc_formula(xs, V_weak, 0.0, aS))
linear_both = vdc_formula(xs, V_drive, aS, aF)
err_both = worst(sim_both, linear_both)
# tolerance: finite drive and finite time step shift the line very slightly
assert err_S < 1e-3 and err_F < 1e-3
assert err_both < 0.03          # finite precession angle at the full drive
odd_S = np.max(np.abs(sim_S - sim_S[::-1])) / 2 / np.max(np.abs(sim_S))
assert odd_S < 1e-3
even_F = abs(sim_F[6] + sim_F[2]) / abs(sim_F[6] - sim_F[2])
assert even_F < Gam / w0        # odd only to leading order in the linewidth

# tilted fixed moment: in-plane torque alone gives a false odd part
py, pz = p_tilt[1], p_tilt[2]
kap_t = Pf * Pm / (1 + Pf * Pm * p_tilt[0])
ref_tilt = (-V_weak**2 * kap_t * gamma * aS / (2 * Lam)
            * (py**2 + pz**2 + (wz - wy) * py * pz * xs / ws) / (1 + xs**2))
err_tilt = worst(sim_tilt, ref_tilt)
assert err_tilt < 1e-3
odd_tilt = abs(sim_tilt[6] - sim_tilt[2]) / abs(sim_tilt[6] + sim_tilt[2])
assert odd_tilt > 10 * odd_S

# quadratic field-like torque alone: no rectified signal
quad_rel = np.max(np.abs(sim_quad)) / np.max(np.abs(sim_both))
assert quad_rel < 1e-4

# inversion: both torques from the simulated voltages at x = -1 and x = +1
K = -V_drive**2 * kappa * gamma * np.sin(beta)**2 / (2 * Lam)
system = K * np.array([[0.5, alpha / 2 + wz / (2 * ws[2])],
                       [0.5, alpha / 2 - wz / (2 * ws[6])]])
got_S, got_F = np.linalg.solve(system, [sim_both[2], sim_both[6]])
assert abs(got_S / aS - 1) < 0.03 and abs(got_F / got_S - ratio_FS) < 0.02

# ---------- sizes of neglected effects ----------
phi_peak = gamma * aS * V_drive * np.sin(beta) / Lam
phi2_thermal = const.k * temperature / (moment * By)
B_ex = 2 * A_ex * (np.pi / length)**2 / Ms
f0 = w0 / (2 * np.pi)
f_mode = gamma * np.sqrt((By + B_ex) * (Bz + B_ex)) / (2 * np.pi)
I_drive = V_drive / R0
B_oersted = const.mu_0 * I_drive / (2 * np.pi * np.sqrt(area / np.pi))
wRC = w0 * R0 * eps_r * const.epsilon_0 * area / barrier
false_ratio = -(1 - wy / wz) * np.tan(np.radians(1.0)) / np.sin(beta)

# ---------- printed numbers ----------
print(f"ellipse {length*1e9:.0f} x {width*1e9:.0f} nm, "
      f"thickness {thick*1e9:.1f} nm, Ms {Ms/1e3:.0f} kA/m")
print(f"B {B_app*1e3:.0f} mT, B_k {B_k*1e3:.0f} mT, B_M {B_M*1e3:.0f} mT, "
      f"alpha {alpha}")
print(f"Pf {Pf}, Pm {Pm}, RA {RA*1e12:.1f} ohm um^2, "
      f"beta {np.degrees(beta):.0f} deg")
print(f"stiffness fields: By {By*1e3:.0f} mT, Bz {Bz*1e3:.0f} mT")
print(f"area {area*1e12:.5f} um^2, moment {moment:.3e} A m^2")
print(f"G0 {G0*1e3:.3f} mS, R0 {R0:.1f} ohm, kappa {kappa:.4f}")
print(f"drive V0 {V_drive*1e3:.1f} mV, I0 {I_drive*1e6:.2f} uA")
print(f"aS {aS*1e3:.2f} mT/V, assumed aF/aS {ratio_FS}, "
      f"aF {aF*1e3:.2f} mT/V")
print(f"torque fields at V0: in-plane {aS*V_drive*1e3:.4f} mT, "
      f"field-like {aF*V_drive*1e3:.4f} mT")
print(f"resonance f0 {f0/1e9:.3f} GHz, width Gam/2pi "
      f"{Gam/2/np.pi/1e9:.3f} GHz, Gam/w0 {Gam/w0:.4f}")
print(f"magnification wz/w0 {wz/w0:.3f}")
print(f"peak in-plane angle from in-plane torque {phi_peak*1e3:.2f} mrad")
print(f"Vdc at x=0, in-plane torque only "
      f"{vdc_formula(0.0, V_drive, aS, 0.0)*1e6:.3f} uV")
for sgn in (-1.0, 1.0):
    print(f"Vdc at x={sgn:+.0f}, field-like torque only "
          f"{vdc_formula(sgn, V_drive, 0.0, aF)*1e6:+.3f} uV")
print("both torques:  x, f (GHz), Vdc formula (uV), Vdc simulated (uV)")
for i in range(n):
    print(f"  {xs[i]:+.1f}  {ws[i]/2/np.pi/1e9:.3f}  "
          f"{linear_both[i]*1e6:+.3f}  {sim_both[i]*1e6:+.3f}")
print(f"recovered from x=-1,+1: aS {got_S*1e3:.2f} mT/V, "
      f"aF/aS {got_F/got_S:.4f}")
print(f"weak test drive {V_weak*1e3:.1f} mV; worst error / largest signal:")
print(f"  in-plane {err_S:.1e}, field-like {err_F:.1e}, "
      f"tilted p {err_tilt:.1e}")
print(f"same measure at full drive, both torques {err_both:.1e}")
print(f"odd part of simulated in-plane line / peak {odd_S:.1e}")
print(f"even/odd part of simulated field-like line at |x|=1: {even_F:.4f}")
print(f"quadratic field-like torque alone: signal / main {quad_rel:.1e}")
print(f"p tilted {np.degrees(tilt):.0f} deg: odd/even part at |x|=1 "
      f"{odd_tilt:.4f}")
print(f"false aF/aS (sign reverses with the tilt) from 1 deg tilt {false_ratio:+.4f}")
print(f"thermal rms in-plane angle at {temperature:.0f} K "
      f"{np.sqrt(phi2_thermal)*1e3:.1f} mrad")
print(f"thermal frequency shift, upper estimate f0<phi^2> "
      f"{f0*phi2_thermal/1e6:.1f} MHz")
print(f"exchange stiffness {A_ex*1e12:.0f} pJ/m: half wave on a strip, no dipolar fields: "
      f"field {B_ex*1e3:.1f} mT, {(f_mode-f0)/1e9:.3f} GHz above f0")
print(f"Oersted field at edge of equal-area circle {B_oersted*1e3:.4f} mT")
print(f"barrier {barrier*1e9:.1f} nm, eps_r {eps_r:.0f}: w0 R0 C {wRC:.4f}, "
      f"field {V_drive/barrier/1e8:.2f} MV/cm")
print("done: every assertion held")
```

Output:

```
ellipse 150 x 70 nm, thickness 2.0 nm, Ms 1100 kA/m
B 70 mT, B_k 10 mT, B_M 1100 mT, alpha 0.01
Pf 0.6, Pm 0.55, RA 4.0 ohm um^2, beta 60 deg
stiffness fields: By 80 mT, Bz 1180 mT
area 0.00825 um^2, moment 1.814e-17 A m^2
G0 2.062 mS, R0 416.3 ohm, kappa 0.2833
drive V0 10.0 mV, I0 24.02 uA
aS 22.44 mT/V, assumed aF/aS 0.2, aF 4.49 mT/V
torque fields at V0: in-plane 0.2244 mT, field-like 0.0449 mT
resonance f0 8.610 GHz, width Gam/2pi 0.353 GHz, Gam/w0 0.0410
magnification wz/w0 3.841
peak in-plane angle from in-plane torque 15.42 mrad
Vdc at x=0, in-plane torque only -18.917 uV
Vdc at x=-1, field-like torque only -7.435 uV
Vdc at x=+1, field-like torque only +7.099 uV
both torques:  x, f (GHz), Vdc formula (uV), Vdc simulated (uV)
  -4.0  7.933  -4.826  -4.826
  -2.0  8.264  -9.847  -9.849
  -1.0  8.435  -16.894  -16.902
  -0.5  8.522  -21.036  -21.042
  +0.0  8.610  -18.955  -18.929
  +0.5  8.699  -9.411  -9.386
  +1.0  8.788  -2.359  -2.352
  +2.0  8.970  +1.788  +1.788
  +4.0  9.345  +2.035  +2.035
recovered from x=-1,+1: aS 22.44 mT/V, aF/aS 0.2002
weak test drive 0.5 mV; worst error / largest signal:
  in-plane 1.2e-05, field-like 1.1e-04, tilted p 1.3e-05
same measure at full drive, both torques 1.2e-03
odd part of simulated in-plane line / peak 1.1e-05
even/odd part of simulated field-like line at |x|=1: 0.0231
quadratic field-like torque alone: signal / main 6.9e-09
p tilted 2 deg: odd/even part at |x|=1 0.1446
false aF/aS (sign reverses with the tilt) from 1 deg tilt -0.0188
thermal rms in-plane angle at 300 K 53.4 mrad
thermal frequency shift, upper estimate f0<phi^2> 24.6 MHz
exchange stiffness 15 pJ/m: half wave on a strip, no dipolar fields: field 12.0 mT, 0.668 GHz above f0
Oersted field at edge of equal-area circle 0.0938 mT
barrier 1.0 nm, eps_r 10: w0 R0 C 0.0164, field 0.10 MV/cm
done: every assertion held
```
